**Cancellation of j_eff = 1/2 hopping on an edge-sharing bond**

The program examines oxygen-mediated hopping between two metal ions joined by two 90-degree M–O–M bonds. Here `D` is the charge-transfer energy, `v_pi` and `v_sig` are the d–p hopping integrals, `lam` is the spin-orbit constant, and t = −V_pi²/D is the t2g hopping. It asserts that the two ligand paths project to −i t σ_z/3 and +i t σ_z/3, that their sum is zero, and that, within the t2g shell, the transferred amplitude goes entirely into j_eff = 3/2. Transfer from the doublet into the neighbour's e_g orbitals is left out of this statement, although it is larger for these parameters. The d–p coupling form is compared with overlaps of Gaussian orbitals on a grid, and the doublet is obtained by diagonalizing l·s. An 80-state M2O10 cluster is used to assert that even and odd levels stay degenerate without O–O and direct d–d hopping, and that O–O hopping splits them. The formulas for bond angle, direct hopping, a weak trigonal field and second-neighbour hopping are compared with separate numerical constructions. For the round parameters chosen, the output shows t = −0.27 eV, path amplitudes of ±0.09 eV and a zero sum. The largest nearest-neighbour correction printed is 0.09 eV, at a bond angle of 98 degrees. This is only the second-order hopping projected onto the ideal doublet. Diagonalizing the full cluster at that angle, which this program does not do, gives about 0.03 eV, comparable to the effect of direct d–d hopping.

## Program and output

```python
"""
Result under test: for two metal ions sharing an octahedral edge with 90-degree
M-O-M angles, the oxygen-mediated hopping between j_eff=1/2 states is zero,
although the t2g hopping t = -V_pi^2/D is finite. The two ligand paths give
-i t sigma_z/3 and +i t sigma_z/3.

Symbols (energies in eV, electron picture):
  D            charge-transfer energy E_d - E_p
  v_sig, v_pi  d-p hopping integrals
  lam          spin-orbit constant in lam * l.s
  d orbitals   ordered yz, zx, xy, 3z2-r2, x2-y2
  W            j_eff=1/2 doublet, sum_a |a> sigma_a / sqrt(3)
Directions in the d-p coupling run from the metal to the ligand.
"""
import numpy as np

D, v_pi, v_sig, lam = 3.0, 0.9, -2.0, 0.4
eg_offset = 1.5                   # bare e_g energy above t2g
pp_sig, pp_pi = 0.5, -0.1         # O-O hopping integrals
dd_sig, dd_pi, dd_del = -0.3, 0.15, -0.03
trigonal = 0.05                   # energy of the (yz+zx+xy)/sqrt3 orbital
D_other = 3.3                     # charge-transfer energy of an unequal ligand

I2, I3 = np.eye(2), np.eye(3)
ex, ey, ez = I3
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c], eps[b, a, c] = 1, -1


def pair(a, b):
    m = np.zeros((3, 3))
    m[a, b] = m[b, a] = 1 / np.sqrt(2)
    return m


# Each d orbital is a quadratic form r.Q.r with Tr(Q Q) = 1.
Q = np.array([pair(1, 2), pair(2, 0), pair(0, 1),
              np.diag([-1, -1, 2]) / np.sqrt(6),
              np.diag([1, -1, 0]) / np.sqrt(2)])


def dp_coupling(n, vs, vp):
    """5 x 3 matrix of hopping integrals, ligand in direction n."""
    qn = Q @ n
    return (np.sqrt(2) * vp * qn
            + (np.sqrt(1.5) * vs - np.sqrt(2) * vp) * np.outer(qn @ n, n))


# --- d-p angular form against overlaps of Gaussian orbitals on a grid
h = 0.25
g = np.arange(-6, 7.01, h)
r = np.array(np.meshgrid(g, g, g, indexing="ij")).reshape(3, -1)
d_gauss = np.array([np.sum(r * (q @ r), axis=0) for q in Q])
d_gauss = d_gauss * np.exp(-np.sum(r**2, axis=0))


def gaussian_overlap(n):
    shifted = r - 1.5 * n[:, None]
    p_gauss = shifted * np.exp(-np.sum(shifted**2, axis=0))
    return d_gauss @ p_gauss.T * h**3


s_axis = gaussian_overlap(ez)
n_test = np.array([0.6, 0.48, 0.64])
assert np.allclose(gaussian_overlap(n_test),
                   dp_coupling(n_test, s_axis[3, 2], s_axis[1, 0]), atol=1e-8)

# --- angular momentum of the d shell and the j_eff=1/2 doublet
L1 = -1j * eps
L2 = np.array([[[np.trace(qa @ (lk @ qb - qb @ lk)) for qb in Q]
                for qa in Q] for lk in L1])
assert np.allclose(sum(lk @ lk for lk in L2), 6 * np.eye(5))
soc_d = lam * sum(np.kron(L2[k], sig[k] / 2) for k in range(3))
soc_t2g = lam * sum(np.kron(L2[k][:3, :3], sig[k] / 2) for k in range(3))
e_soc, u_soc = np.linalg.eigh(soc_t2g)
assert np.allclose(e_soc, [-lam / 2] * 4 + [lam] * 2)
P = u_soc[:, 4:] @ u_soc[:, 4:].conj().T
W = sum(np.kron(I3[:, [a]], sig[a]) for a in range(3)) / np.sqrt(3)
assert np.allclose(P, W @ W.conj().T)


def project(m):
    return W.conj().T @ np.kron(m, I2) @ W


def projection_formula(m):
    return (np.trace(m) * I2 + 1j * np.einsum("abc,ab,cij->ij", eps, m, sig)) / 3


rng = np.random.default_rng(3)
for _ in range(5):
    m = rng.normal(size=(3, 3))
    assert np.allclose(P @ np.kron(m, I2) @ P,
                       W @ projection_formula(m) @ W.conj().T)


# --- the two ligand paths
def path(n1, n2, gap=D):
    full = dp_coupling(n1, v_sig, v_pi) @ dp_coupling(n2, v_sig, v_pi).T / gap
    return full[:3, :3]


t = -v_pi**2 / D
TA, TB = path(ex, -ey), path(ey, -ex)
T = TA + TB
swap = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]])
assert np.allclose(T, t * swap)
hA, hB = project(TA), project(TB)
assert np.allclose(hA, -1j * t * sig[2] / 3)
assert np.allclose(hB, 1j * t * sig[2] / 3)
assert np.allclose(project(T), 0)
TW = np.kron(T, I2) @ W
assert np.allclose(P @ TW, 0)
assert np.allclose(TW.conj().T @ TW, 2 * t**2 / 3 * I2)
to_quartet = np.linalg.norm(TW[:, 0])
straight = project(path(ex, -ex))
assert np.allclose(straight, 2 * t / 3 * I2)
unequal = project(TA + path(ey, -ex, D_other))
assert np.linalg.norm(unequal) > 1e-3

# --- M2O10 cluster, all d and p orbitals, no perturbation theory
metals = [np.zeros(3), np.array([1.0, 1.0, 0.0])]
oxygens = []
for site in metals:
    for n in (ex, ey, ez, -ex, -ey, -ez):
        if not any(np.allclose(site + n, o) for o in oxygens):
            oxygens.append(site + n)
assert len(oxygens) == 10
n_orb = 10 + 3 * len(oxygens)


def cluster(with_soc, with_pp):
    H = np.zeros((n_orb, n_orb))
    H[10:, 10:] = -D * np.eye(n_orb - 10)
    for i, site in enumerate(metals):
        for e in (3, 4):
            H[5*i + e, 5*i + e] = eg_offset
        for j, o in enumerate(oxygens):
            if abs(np.linalg.norm(o - site) - 1) < 1e-9:
                v = dp_coupling(o - site, v_sig, v_pi)
                H[5*i:5*i+5, 10+3*j:13+3*j] = v
                H[10+3*j:13+3*j, 5*i:5*i+5] = v.T
    if with_pp:
        for i, oi in enumerate(oxygens):
            for j, oj in enumerate(oxygens):
                dist = np.linalg.norm(oj - oi)
                if abs(dist - np.sqrt(2)) < 1e-9:
                    n = (oj - oi) / dist
                    H[10+3*i:13+3*i, 10+3*j:13+3*j] = (
                        pp_pi * I3 + (pp_sig - pp_pi) * np.outer(n, n))
    H = np.kron(H, I2).astype(complex)
    if with_soc:
        H[:10, :10] += soc_d
        H[10:20, 10:20] += soc_d
    return H


# Without spin-orbit coupling: bonding and antibonding zx/yz levels.
e_up = -D / 2 + np.sqrt(D**2 / 4 + 5 * v_pi**2)
e_dn = -D / 2 + np.sqrt(D**2 / 4 + 3 * v_pi**2)
levels0 = np.linalg.eigvalsh(cluster(False, False))
assert np.sum(abs(levels0 - e_up) < 1e-9) == 4
assert np.sum(abs(levels0 - e_dn) < 1e-9) == 4
t_cluster = (e_up - e_dn) / 2

# Symmetry: pi rotation about y with site-dependent signs.
s = np.array([-1, 1, -1])
d_sign = np.array([np.trace(q @ np.diag(s) @ q @ np.diag(s)) for q in Q])
signs = np.zeros(n_orb)
signs[:5], signs[5:10] = d_sign, -d_sign
for j, o in enumerate(oxygens):
    for site, factor in zip(metals, (1, -1)):
        if abs(np.linalg.norm(o - site) - 1) < 1e-9:
            axis = int(np.argmax(abs(o - site)))
            signs[10+3*j:13+3*j] = factor * s[axis] * s
C = np.kron(np.diag(signs), np.array([[0, 1], [-1, 0]]))
inv = np.zeros((n_orb, n_orb))
inv[:5, 5:10] = inv[5:10, :5] = np.eye(5)
for j, o in enumerate(oxygens):
    k = [np.allclose(metals[1] - o, q) for q in oxygens].index(True)
    inv[10+3*k:13+3*k, 10+3*j:13+3*j] = -I3
inv = np.kron(inv, I2)
H_dp, H_pp = cluster(True, False), cluster(True, True)
assert np.allclose(H_dp @ C, C @ H_dp)
assert np.allclose(H_dp @ inv, inv @ H_dp)
assert np.allclose(inv @ C, -C @ inv)
assert not np.allclose(H_pp @ C, C @ H_pp)
levels = np.linalg.eigvalsh(H_dp)
assert np.max(np.ptp(levels.reshape(-1, 4), axis=1)) < 1e-9
top = levels[68:72]               # 60 p states, then 12 t2g states
gap_below = levels[68] - levels[67]
assert gap_below > 0.1
top_pp = np.linalg.eigvalsh(H_pp)[68:72]
assert abs(top_pp[1] - top_pp[0]) < 1e-9 and abs(top_pp[3] - top_pp[2]) < 1e-9
t_pp = (top_pp[3] - top_pp[0]) / 2
assert t_pp > 1e-3


# --- bond angle away from 90 degrees, fixed M-O length and cubic orbital axes
def angle_paths(theta_deg):
    half = np.radians(theta_deg) / 2
    u, v = (ex + ey) / np.sqrt(2), (ex - ey) / np.sqrt(2)
    along, across = np.sin(half) * u, np.cos(half) * v
    return (path(along + across, -along + across)
            + path(along - across, -along - across))


def angle_formula(theta_deg):
    x = -np.cos(np.radians(theta_deg))
    c = np.sqrt(1.5) * v_sig - np.sqrt(2) * v_pi
    return -2 * x / (3 * D) * (np.sqrt(3) * v_sig * v_pi + c**2 * x**2 / 2)


for theta in (80, 90, 95, 98, 120, 180):
    assert np.allclose(project(angle_paths(theta)), angle_formula(theta) * I2)

# --- direct d-d hopping from projectors on angular momentum along the bond
bond = (ex + ey) / np.sqrt(2)
m2 = np.einsum("k,kab->ab", bond, L2)
m2 = m2 @ m2
I5 = np.eye(5)
direct = (dd_sig * (m2 - I5) @ (m2 - 4 * I5) / 4
          + dd_pi * m2 @ (m2 - 4 * I5) / (-3)
          + dd_del * m2 @ (m2 - I5) / 12)[:3, :3]
t_direct = (0.75 * dd_sig + dd_pi + 1.25 * dd_del) / 3
assert np.allclose(project(direct), t_direct * I2)


# --- trigonal field changes the doublet
def trigonal_hop(k):
    field = k * np.ones((3, 3)) / 3
    vec = np.linalg.eigh(soc_t2g + np.kron(field, I2))[1][:, 4:]
    block = vec.conj().T @ np.kron(T, I2) @ vec
    assert np.allclose(block, block[0, 0] * I2)
    return block[0, 0].real


dk = 1e-4
slope = (trigonal_hop(dk) - trigonal_hop(-dk)) / (2 * dk)
assert abs(slope / (8 * t / (27 * lam)) - 1) < 1e-4
t_trig = trigonal_hop(trigonal)

# --- second-neighbour hopping through j_eff=3/2, three-site chain at weak t
# The tolerance covers the next order, relative size t_small/lam.
t_small = 1e-3
swap_x = np.array([[0, 0, 0], [0, 0, 1], [0, 1, 0]])
chain = np.kron(np.eye(3), soc_t2g)
for i, m in ((0, swap), (1, swap_x)):
    block = t_small * np.kron(m, I2)
    chain[6*i:6*i+6, 6*i+6:6*i+12] = block
    chain[6*i+6:6*i+12, 6*i:6*i+6] = block.T
shift = (np.linalg.eigvalsh(chain)[-6:] - lam) * lam / t_small**2
h2, onsite = 2 / 9, 4 / 9
predicted = np.repeat([onsite - h2, onsite + h2, 2 * onsite], 2)
assert np.allclose(shift, predicted, atol=0.01)


def show(label, value, unit="eV", digits=4):
    value = 0.0 if abs(value) < 0.5 * 10**(-digits) else value
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUTS (round model values)")
show("charge-transfer energy D", D, digits=1)
show("charge-transfer energy, unequal ligand", D_other, digits=1)
show("V_pi (d-p)", v_pi, digits=1)
show("V_sigma (d-p)", v_sig, digits=1)
show("spin-orbit constant lambda", lam, digits=1)
show("bare e_g offset in cluster", eg_offset, digits=1)
show("O-O V_sigma", pp_sig, digits=1)
show("O-O V_pi", pp_pi, digits=1)
show("direct d-d V_sigma", dd_sig, digits=2)
show("direct d-d V_pi", dd_pi, digits=2)
show("direct d-d V_delta", dd_del, digits=2)
show("trigonal field K", trigonal, digits=2)
print("IDEAL 90-DEGREE BOND, second order")
show("t2g hopping t", t)
show("j=1/2 energy", e_soc[-1], digits=2)
show("j=3/2 energy", e_soc[0], digits=2)
show("path A, coefficient of i sigma_z", hA[0, 0].imag)
show("path B, coefficient of i sigma_z", hB[0, 0].imag)
show("largest element of the sum", np.max(abs(hA + hB)))
show("norm of T acting on a j=1/2 state (all into j=3/2, e_g left out)", to_quartet)
show("j=1/2 hopping of a 180-degree bond", straight[0, 0].real)
print("M2O10 CLUSTER, no perturbation theory")
show("size of zx-yz hopping without spin-orbit", t_cluster)
show("ratio to second-order size", t_cluster / abs(t), "(no unit)", 3)
show("gap below the j=1/2-derived levels", gap_below, digits=3)
show("half splitting of j=1/2 levels, no O-O hopping", np.ptp(top) / 2, digits=8)
print("CORRECTIONS to the zero")
for theta in (92, 95, 98):
    show(f"projected second-order j=1/2 hopping at {theta} degrees", angle_formula(theta))
show("unequal ligands, two paths only, coefficient of i sigma_z", unequal[0, 0].imag)
show("O-O hopping, half splitting in cluster", t_pp)
show("direct d-d hopping", t_direct)
show("trigonal field, diagonalized doublet", t_trig)
show("trigonal field, linear formula", 8 * t * trigonal / (27 * lam))
show("second neighbour, size with second-order t", 2 * t**2 / (9 * lam))
show("second neighbour, size with cluster t", 2 * t_cluster**2 / (9 * lam))
show("expansion ratio |t|/(1.5 lambda)", abs(t) / (1.5 * lam), "(no unit)", 2)
print("finished without a failed check")
```

Printed output:

```
INPUTS (round model values)
charge-transfer energy D: 3.0 eV
charge-transfer energy, unequal ligand: 3.3 eV
V_pi (d-p): 0.9 eV
V_sigma (d-p): -2.0 eV
spin-orbit constant lambda: 0.4 eV
bare e_g offset in cluster: 1.5 eV
O-O V_sigma: 0.5 eV
O-O V_pi: -0.1 eV
direct d-d V_sigma: -0.30 eV
direct d-d V_pi: 0.15 eV
direct d-d V_delta: -0.03 eV
trigonal field K: 0.05 eV
IDEAL 90-DEGREE BOND, second order
t2g hopping t: -0.2700 eV
j=1/2 energy: 0.40 eV
j=3/2 energy: -0.20 eV
path A, coefficient of i sigma_z: 0.0900 eV
path B, coefficient of i sigma_z: -0.0900 eV
largest element of the sum: 0.0000 eV
norm of T acting on a j=1/2 state (all into j=3/2, e_g left out): 0.2205 eV
j=1/2 hopping of a 180-degree bond: -0.1800 eV
M2O10 CLUSTER, no perturbation theory
size of zx-yz hopping without spin-orbit: 0.1733 eV
ratio to second-order size: 0.642 (no unit)
gap below the j=1/2-derived levels: 0.561 eV
half splitting of j=1/2 levels, no O-O hopping: 0.00000000 eV
CORRECTIONS to the zero
projected second-order j=1/2 hopping at 92 degrees: 0.0241 eV
projected second-order j=1/2 hopping at 95 degrees: 0.0594 eV
projected second-order j=1/2 hopping at 98 degrees: 0.0923 eV
unequal ligands, two paths only, coefficient of i sigma_z: 0.0082 eV
O-O hopping, half splitting in cluster: 0.0093 eV
direct d-d hopping: -0.0375 eV
trigonal field, diagonalized doublet: -0.0104 eV
trigonal field, linear formula: -0.0100 eV
second neighbour, size with second-order t: 0.0405 eV
second neighbour, size with cluster t: 0.0167 eV
expansion ratio |t|/(1.5 lambda): 0.45 (no unit)
finished without a failed check
```
